\section{Landauer form and channel-counting bounds on radiative conductance}

\subsection{Statement and conventions}

Two flat, parallel, isotropic plates fill the half-spaces $z<0$ and $z>d$. They have temperatures $T_1$ and $T_2$ and face each other across a vacuum gap of width $d$. The net radiative heat flux per unit area from plate 1 to plate 2 is $q$, and the conductance per unit area is
\begin{equation}
h=\lim_{T_1,T_2\to T}\frac{q}{T_1-T_2}.
\label{eq:def}
\end{equation}
Fields vary as $e^{-i\omega t}$ with $\omega>0$. The in-plane wavevector is $\mathbf k$, with magnitude $k$, and $\lambda\in\{s,p\}$ labels the polarisation. Planck's constant appears as $2\pi\hbar$, so that $h$ denotes the conductance alone. The mean thermal energy of a mode, without its zero-point part, is
\begin{equation}
\Theta(\omega,T)=\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1}.
\label{eq:theta}
\end{equation}

The result has the Landauer form
\begin{equation}
h=g_0\sum_{\lambda}\int\frac{d^2k}{(2\pi)^2}\,\bar{\mathcal T}_\lambda(k),
\qquad
g_0=\frac{\pi^2k_B^2T}{3\,(2\pi\hbar)},
\label{eq:landauer}
\end{equation}
where $g_0$ is the quantum of thermal conductance. The thermally averaged transmission is
\begin{equation}
\bar{\mathcal T}_\lambda(k)=\int_0^\infty w(x)\,
\mathcal T_\lambda\!\left(\frac{xk_BT}{\hbar},k\right)dx,
\qquad
w(x)=\frac{3}{\pi^2}\frac{x^2e^x}{(e^x-1)^2},
\label{eq:avg}
\end{equation}
and it obeys $0\le\bar{\mathcal T}_\lambda\le1$. Three consequences follow.

\begin{enumerate}
\item If $\mathcal T_\lambda=1$ for $k<\omega/c$ and zero otherwise, in both polarisations, then $h=4\sigma T^3$, with $\sigma=\pi^2k_B^4/(60\hbar^3c^2)$.
\item If $\mathcal T_\lambda=1$ for $k<n\omega/c$ and zero otherwise, then $h=4n^2\sigma T^3$. Two equal lossless plates of index $n$ reach this value as $d\to0$.
\item If $\mathcal T_\lambda=0$ for $k>k_c$, then each polarisation contributes at most $g_0k_c^2/(4\pi)$.
\end{enumerate}

The first derivation follows travelling waves and uses energy conservation in scattering. The second treats each plate as a noisy impedance and uses the fluctuation--dissipation theorem.

\subsection{Derivation I: scattering of travelling modes}

\paragraph{Incident power.}
Let both plates be lossless, with the same real, frequency-independent refractive index $n\ge1$. Far from the gap each plate ends in an absorber that reflects nothing and has the temperature of that plate. Waves travelling towards the gap then carry the thermal occupation of the plate they come from.

For fixed $\mathbf k$ and $\lambda$, the waves in plate 1 that approach the gap have a normal wavevector $k_z>0$ and the frequency
\begin{equation}
\omega=\frac{c}{n}\sqrt{k^2+k_z^2}.
\label{eq:disp}
\end{equation}
With periodic normalisation over a length $L$, adjacent values of $k_z$ differ by $2\pi/L$. A mode holds the thermal energy $\Theta$ spread over this length, and the energy moves at the normal group velocity $\partial\omega/\partial k_z$. The power arriving at the gap in the channel $(\mathbf k,\lambda)$ is therefore
\begin{equation}
\sum_{k_z>0}\frac{1}{L}\frac{\partial\omega}{\partial k_z}\,\Theta(\omega,T_1)
\;\to\;
\int_0^\infty\frac{dk_z}{2\pi}\frac{\partial\omega}{\partial k_z}\Theta(\omega,T_1)
=\int_{ck/n}^{\infty}\frac{d\omega}{2\pi}\,\Theta(\omega,T_1).
\label{eq:incident}
\end{equation}
The group velocity has cancelled against the density of modes. The index survives in the lower limit, which is the condition $k<n\omega/c$ for a travelling wave.

\paragraph{Transmission and its bound.}
Translation invariance conserves $\mathbf k$, and isotropy keeps $s$ and $p$ apart. At given $(\omega,\mathbf k,\lambda)$ there is thus one incoming and one outgoing wave on each side. With amplitudes normalised to unit power flux, they are connected by
\begin{equation}
S=\begin{pmatrix} r & t'\\ t & r'\end{pmatrix},
\qquad S^\dagger S=SS^\dagger=1 ,
\label{eq:smatrix}
\end{equation}
where unitarity expresses the absence of absorption in the gap region. The first column gives $|r|^2+|t|^2=1$ and the first row gives $|r|^2+|t'|^2=1$. Hence
\begin{equation}
\mathcal T_\lambda=|t|^2=|t'|^2,\qquad 0\le\mathcal T_\lambda\le1 .
\label{eq:boundI}
\end{equation}
For $k>n\omega/c$ no travelling wave arrives, and $\mathcal T_\lambda$ is set to zero.

There are $d^2k/(2\pi)^2$ channels per unit area and polarisation. Subtracting the opposite flow gives
\begin{equation}
q=\sum_\lambda\int\frac{d^2k}{(2\pi)^2}\int_0^\infty\frac{d\omega}{2\pi}
\left[\Theta(\omega,T_1)-\Theta(\omega,T_2)\right]\mathcal T_\lambda(\omega,k).
\label{eq:fluxI}
\end{equation}

\paragraph{Linearisation.}
With $x=\hbar\omega/k_BT$, the derivative of the mode energy is
\begin{equation}
\frac{\partial\Theta}{\partial T}=k_B\frac{x^2e^x}{(e^x-1)^2},
\qquad d\omega=\frac{k_BT}{\hbar}dx .
\label{eq:dtheta}
\end{equation}
The normalisation of the thermal weight follows by partial integration and expansion in powers of $e^{-x}$:
\begin{equation}
\int_0^\infty\frac{x^2e^x}{(e^x-1)^2}dx
=2\int_0^\infty\frac{x\,dx}{e^x-1}
=2\sum_{m=1}^\infty\frac1{m^2}=\frac{\pi^2}{3}.
\label{eq:norm}
\end{equation}
The frequency integral in each channel becomes
\begin{equation}
\int_0^\infty\frac{d\omega}{2\pi}\frac{\partial\Theta}{\partial T}\mathcal T_\lambda
=\frac{k_B^2T}{2\pi\hbar}\,\frac{\pi^2}{3}\int_0^\infty w(x)\mathcal T_\lambda\,dx
=g_0\bar{\mathcal T}_\lambda(k),
\label{eq:channel}
\end{equation}
which gives Eq.~\eqref{eq:landauer}. Since $w\ge0$ and $\int_0^\infty w\,dx=1$, the bound on $\mathcal T_\lambda$ carries over to $\bar{\mathcal T}_\lambda$.

\paragraph{The gap at finite width.}
Define
\begin{equation}
Q_s=\sqrt{\frac{n^2\omega^2}{c^2}-k^2},\qquad
Q_p=\frac{Q_s}{n^2},\qquad
\kappa^2=k^2-\frac{\omega^2}{c^2}.
\label{eq:Q}
\end{equation}
Let $u$ be the tangential electric field for $s$ and the tangential magnetic field for $p$. Both $u$ and $v=\eta^{-1}\partial_zu$ are continuous, where $\eta=1$ for $s$, while for $p$ it is $n^2$ in the plates and 1 in the gap. A wave of unit amplitude arrives from plate 1, so that $u=1+r$ and $v=iQ_\lambda(1-r)$ at $z=0$. At $z=d$ the transmitted wave has $u=t$ and $v=iQ_\lambda t$. Propagation back through the gap gives
\begin{align}
u(0)&=t\left[\cosh\kappa d-iQ_\lambda\frac{\sinh\kappa d}{\kappa}\right],\\
v(0)&=t\left[iQ_\lambda\cosh\kappa d-\kappa\sinh\kappa d\right].
\end{align}
Because $2=u(0)+v(0)/(iQ_\lambda)$, it follows that
\begin{equation}
\frac1t=\cosh\kappa d+\frac i2\left(\frac{\kappa}{Q_\lambda}-\frac{Q_\lambda}{\kappa}\right)\sinh\kappa d,
\end{equation}
and the squared modulus, written in a form valid for either sign of $\kappa^2$, is
\begin{equation}
\frac1{\mathcal T_\lambda}=1+\frac{(Q_\lambda^2+\kappa^2)^2}{4Q_\lambda^2}
\left(\frac{\sinh\kappa d}{\kappa}\right)^2 .
\label{eq:tgap}
\end{equation}
For $\kappa^2=-g^2<0$ the last bracket is $\sin(gd)/g$. At fixed $\omega$ and $k<n\omega/c$ this bracket vanishes as $d\to0$, and $\mathcal T_\lambda\to1$. The waves with $\omega/c<k<n\omega/c$, which are evanescent in the gap, then transmit fully as well.

\paragraph{Counting at fixed $k$.}
For unit transmission in $k<n\omega/c$, a channel is open when $x>y$, where $y=\hbar ck/(nk_BT)$. Its averaged transmission is
\begin{equation}
\bar{\mathcal T}(k)=\int_y^\infty w\,dx
=\frac3{\pi^2}\left[\frac{y^2}{e^y-1}-2y\ln(1-e^{-y})+2\,\mathrm{Li}_2(e^{-y})\right],
\label{eq:tbar}
\end{equation}
with $\mathrm{Li}_2(z)=\sum_{m\ge1}z^m/m^2$. The sum over channels needs
\begin{equation}
\int_0^\infty y\int_y^\infty w(x)\,dx\,dy
=\frac12\int_0^\infty x^2w(x)\,dx
=\frac{3}{2\pi^2}\,\frac{4\pi^4}{15}=\frac{2\pi^2}{5},
\label{eq:moment}
\end{equation}
where $\int_0^\infty x^4e^x(e^x-1)^{-2}dx=4\int_0^\infty x^3(e^x-1)^{-1}dx=4\pi^4/15$. With two polarisations and $d^2k=2\pi k\,dk$,
\begin{equation}
h=\frac{g_0}{\pi}\left(\frac{nk_BT}{\hbar c}\right)^2\frac{2\pi^2}{5}
=\frac{\pi^2n^2k_B^4T^3}{15\hbar^3c^2}=4n^2\sigma T^3 .
\label{eq:n2}
\end{equation}
The case $n=1$ is $4\sigma T^3$. For $d>0$ the integrand is bounded by that of unit transmission, whose integral is finite. Hence $h(d)\le4n^2\sigma T^3$, and dominated convergence turns the pointwise limit $\mathcal T_\lambda\to1$ into $h(d)\to4n^2\sigma T^3$.

\paragraph{Cutoff.}
If no channel beyond $k_c$ transmits, $\bar{\mathcal T}_\lambda\le1$ gives for each polarisation
\begin{equation}
h_\lambda\le g_0\int_0^{k_c}\frac{k\,dk}{2\pi}=\frac{g_0k_c^2}{4\pi}.
\label{eq:cut}
\end{equation}

\subsection{Derivation II: plates as noisy impedances}

\paragraph{Circuit variables.}
No travelling modes inside the plates are needed here, and the plates may absorb. Take a large area $A$ with periodic boundary conditions. Each pair $\pm\mathbf k$ supplies two real functions, $\sqrt{2/A}\cos\mathbf k\cdot\mathbf r$ and $\sqrt{2/A}\sin\mathbf k\cdot\mathbf r$, hence one real function $\varphi_j$ per wavevector. For each $\varphi_j$ and polarisation, with $\hat{\mathbf e}$ the fixed direction of the tangential electric field, write
\begin{equation}
\mathbf E_t=V\varphi_j\,\hat{\mathbf e},\qquad
\mathbf H_t=J\varphi_j\,\hat{\mathbf z}\times\hat{\mathbf e}.
\label{eq:VJ}
\end{equation}
The Poynting flux through $A$ towards positive $z$ is then $VJ$. The variables $V$ and $J$ have the units of voltage and current, and every channel is an electrical circuit.

Cut the circuit at $z=0$. To the right lie the gap and plate 2, with input impedance $Z_2=R_2+iX_2$. To the left lies plate 1, with surface impedance $Z_1=R_1+iX_1$. Passivity requires $R_1,R_2\ge0$. Thermal motion in plate 1 adds a source $V_1$, so that
\begin{equation}
V=V_1-Z_1J,\qquad V=Z_2J,\qquad J=\frac{V_1}{Z_1+Z_2}.
\label{eq:circuit}
\end{equation}

\paragraph{Noise and exchanged power.}
The fluctuation--dissipation theorem for a linear one-port in equilibrium at $T_1$ gives the mean square of $V_1$ in the band $d\omega$:
\begin{equation}
d\langle V_1^2\rangle=4R_1\left[\Theta(\omega,T_1)+\tfrac12\hbar\omega\right]\frac{d\omega}{2\pi}.
\label{eq:fdt}
\end{equation}
The power delivered to the right is $R_2\,d\langle J^2\rangle$. The gap is lossless and adds no noise, so the right-hand one-port has the temperature $T_2$ of plate 2. Its independent source returns a power with the indices exchanged. The zero-point terms cancel, and the net power in the channel is
\begin{equation}
\int_0^\infty\frac{d\omega}{2\pi}\left[\Theta(\omega,T_1)-\Theta(\omega,T_2)\right]\mathcal T,
\qquad
\mathcal T=\frac{4R_1R_2}{|Z_1+Z_2|^2}.
\label{eq:match}
\end{equation}
The bound is now a statement about impedance matching:
\begin{equation}
|Z_1+Z_2|^2-4R_1R_2=(R_1-R_2)^2+(X_1+X_2)^2\ge0 ,
\label{eq:boundII}
\end{equation}
so $0\le\mathcal T\le1$. For $R_1>0$ the upper bound is attained when $Z_2=Z_1^*$.

\paragraph{Quantum of conductance.}
A channel with $\mathcal T=1$ at all frequencies carries from a plate at temperature $T$ the one-way thermal power
\begin{equation}
P(T)=\int_0^\infty\frac{d\omega}{2\pi}\Theta(\omega,T)
=\frac{(k_BT)^2}{2\pi\hbar}\int_0^\infty\frac{x\,dx}{e^x-1}
=\frac{\pi k_B^2T^2}{12\hbar},
\label{eq:P}
\end{equation}
and $dP/dT=\pi k_B^2T/(6\hbar)=g_0$. For general $\mathcal T$, the temperature derivative of Eq.~\eqref{eq:match} is $g_0$ times the average of $\mathcal T$ with the weight $(2\pi g_0)^{-1}(\partial\Theta/\partial T)\,d\omega$. This weight is non-negative, integrates to one and equals $w(x)\,dx$. If $\mathcal T$ depends on temperature, its derivative multiplies $\Theta(\omega,T_1)-\Theta(\omega,T_2)$, which vanishes in the limit of Eq.~\eqref{eq:def}. Summing over the $A\,d^2k/(2\pi)^2$ channels and dividing by $A$ gives Eq.~\eqref{eq:landauer}.

\paragraph{Impedances of the plates.}
For a nonmagnetic plate of relative permittivity $\varepsilon$, Maxwell's equations for the wave that recedes from the surface give
\begin{equation}
Z_s=\frac{\mu_0\omega}{k_z},\qquad
Z_p=\frac{k_z}{\varepsilon_0\varepsilon\omega},\qquad
k_z=\sqrt{\frac{\varepsilon\omega^2}{c^2}-k^2},
\label{eq:Z}
\end{equation}
with the root that has non-negative real and imaginary parts. Let $Z_g$ be the same expression with $\varepsilon=1$, and $g$ the corresponding normal wavevector in the gap. A plate of impedance $Z$ seen through the gap has
\begin{equation}
Z_2=Z_g\,\frac{Z-iZ_g\tan gd}{Z_g-iZ\tan gd}\;\to\;Z\qquad(d\to0).
\label{eq:Zin}
\end{equation}

For real $\varepsilon=n^2$ and $k<n\omega/c$, $Z$ is real. Equal plates are matched as $d\to0$, and $\mathcal T\to4Z^2/(2Z)^2=1$. For $k>n\omega/c$, $Z$ is imaginary, the plate has no resistance and $\mathcal T=0$ at every $d>0$. This reproduces the open region of the first derivation without counting modes in the plates.

\paragraph{Counting at fixed $\omega$.}
The number of open channels per unit area in both polarisations is the area of a disc of radius $n\omega/c$, divided by $(2\pi)^2$ and doubled:
\begin{equation}
N(\omega)=\frac{2}{4\pi}\left(\frac{n\omega}{c}\right)^2=\frac{n^2\omega^2}{2\pi c^2}.
\label{eq:N}
\end{equation}
The one-way flux per unit area is then
\begin{equation}
\int_0^\infty\frac{d\omega}{2\pi}\Theta N
=\frac{n^2(k_BT)^4}{4\pi^2\hbar^3c^2}\int_0^\infty\frac{x^3dx}{e^x-1}
=n^2\sigma T^4 ,
\label{eq:SB}
\end{equation}
and its derivative is $4n^2\sigma T^3$, with $4\sigma T^3$ at $n=1$. At finite $d$ the open region is unchanged and $\mathcal T\le1$, so dominated convergence again gives the limit of $h(d)$. A disc of fixed radius $k_c$ holds $k_c^2/(4\pi)$ channels per unit area and polarisation. Each conducts at most $g_0$, which is the third consequence.

\paragraph{Why absorbing plates need a cutoff.}
Let equal plates have $\varepsilon=\varepsilon'+i\varepsilon''$ with $\varepsilon''>0$ over a band of frequencies. As $d\to0$, $\mathcal T_p\to(\mathrm{Re}\,Z_p)^2/|Z_p|^2$. At large $k$ one has $k_z\to ik$, so that
\begin{equation}
\lim_{k\to\infty}\lim_{d\to0}\mathcal T_p=\left(\frac{\varepsilon''}{|\varepsilon|}\right)^2>0 .
\label{eq:lossy}
\end{equation}
The integral over $k$ of this limiting transmission diverges, and by Fatou's lemma $h(d)$ grows without bound as $d\to0$ in this local model. A cutoff $k_c$ restores a finite bound through Eq.~\eqref{eq:cut}.

\subsection{Intrinsic silicon plates as the gap closes}

Intrinsic silicon is modelled here by a real permittivity, assumed independent of frequency and equal to the compiled static dielectric constant 11.7 at 300 K (Ioffe Institute). The index of the model is $n=\sqrt\varepsilon=$ 3.42. At $T=$ 300 K the quantum of conductance is $g_0=$ 284 pW/K.

Channels with $k<\omega/c$ at unit transmission give $4\sigma T^3=$ 6.12 W/(m$^2$ K). The silicon model has the limit
\begin{equation}
\lim_{d\to0}h(d)=4n^2\sigma T^3=4\varepsilon\sigma T^3 ,
\end{equation}
which is 71.7 W/(m$^2$ K). Integration of Eq.~\eqref{eq:tgap} at finite width gives 56.2 W/(m$^2$ K) at $d=$ 100 nm and 70.2 W/(m$^2$ K) at $d=$ 10 nm.

The limit can also be expressed as a filled disc of channels. Setting $2g_0k_*^2/(4\pi)=4n^2\sigma T^3$ yields
\begin{equation}
k_*=\frac{2\pi}{\sqrt5}\,\frac{nk_BT}{\hbar c},
\label{eq:kstar}
\end{equation}
so that $1/k_*=$ 794 nm. For comparison, take a cutoff $k_c=\pi/a$ with an assumed length $a=$ 0.5 nm. It bounds the conductance by 892 W/(mm$^2$ K) per polarisation. The lossless model stays below this bound because its open channels are limited by $n\omega/c$ at thermal frequencies.

\subsection{What each route assumes}

Both routes assume flat, isotropic plates with translation invariance along the surface, a linear electromagnetic response, a vacuum gap, and a uniform temperature in each plate. Both take the limit of small temperature difference. The value $4n^2\sigma T^3$ further requires equal lossless plates with a frequency-independent index. The cutoff bound takes the vanishing of $\mathcal T_\lambda$ beyond $k_c$ as a premise.

Derivation I assumes in addition that the plates carry travelling waves without loss, and that these waves arrive with the thermal occupation of a reflectionless absorber. Its bound $\mathcal T_\lambda\le1$ rests on the unitarity of the scattering matrix.

Derivation II assumes that each plate is a passive one-port in local equilibrium, with independent sources that obey the fluctuation--dissipation theorem. Its upper bound $\mathcal T\le1$ rests on the identity in Eq.~\eqref{eq:boundII}, and non-negative surface resistance gives $\mathcal T\ge0$. This derivation requires neither transparent plates nor travelling modes inside them, so the Landauer form and the bound per channel hold there for absorbing plates too.